\section*{Nucleation Delay from a Geometrically Relaxing Growth per Cycle}

\section*{Problem}

An oxide film is grown by atomic layer deposition on a surface that reacts poorly at first. The first cycle adds a mean thickness $g_1=0.02$ nm. The growth per cycle then relaxes towards a steady value $g=0.10$ nm, and its deficit below $g$ is multiplied by $r=0.8$ from each cycle to the next. Let $h_N$ be the mean thickness of deposited film after $N$ complete cycles, with $h_0=0$. The nucleation delay $D$ is the cycle number at which the straight line approached by $h_N$ at large $N$ crosses zero thickness.

\begin{enumerate}
\item[(a)] Find $h_N$, and show that the delay is four cycles.
\item[(b)] Examine how $D$ depends on $g_1$ and $r$, and what changes if the cycle number is treated as continuous.
\item[(c)] Show that a line drawn through early data underestimates the delay.
\item[(d)] How many cycles give a film of at least 2 nm, and what thickness results if the delay is ignored?
\item[(e)] Suppose that the slow start comes from poorly reactive sites that are converted at random. How uneven is the 2 nm film?
\item[(f)] Estimate how an interfacial oxide and a lower steady growth change the apparent delay.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Thickness and delay}

Let $g_n$ be the thickness added in cycle $n=1,2,3,\dots$ The relaxation law is
\begin{equation}
g-g_{n+1}=r\,(g-g_n).
\end{equation}
Going from cycle 1 to cycle $n$ applies the factor $r$ a total of $n-1$ times, so
\begin{equation}
g_n=g-(g-g_1)\,r^{\,n-1}.
\label{eq:growth}
\end{equation}
The thickness is the sum of the first $N$ contributions:
\begin{equation}
h_N=\sum_{n=1}^{N}g_n=gN-(g-g_1)\,S_N,\qquad S_N=\sum_{n=1}^{N}r^{\,n-1}.
\end{equation}
To evaluate $S_N$, subtract $rS_N$ from it. All terms cancel except the first of $S_N$ and the last of $rS_N$:
\begin{equation}
S_N-rS_N=(1+r+\dots+r^{N-1})-(r+r^2+\dots+r^N)=1-r^N .
\end{equation}
Since $r\neq1$, division by $1-r$ gives
\begin{equation}
h_N=gN-\frac{g-g_1}{1-r}\,(1-r^N).
\label{eq:thickness}
\end{equation}
For $0<r<1$ the term $r^N$ vanishes at large $N$. What remains is the straight line
\begin{equation}
h^{\rm line}_N=gN-\frac{g-g_1}{1-r}=g\,(N-D),\qquad
D=\frac{g-g_1}{g\,(1-r)} .
\label{eq:delay}
\end{equation}
The line is zero at $N=D$. With the given numbers,
\begin{equation}
gD=\frac{0.10-0.02}{1-0.8}\ {\rm nm}=\frac{0.08}{0.2}\ {\rm nm}=0.40\ {\rm nm},
\qquad
D=\frac{0.40\ {\rm nm}}{0.10\ {\rm nm\ per\ cycle}}=4\ \hbox{cycles}.
\end{equation}

The slow start costs 0.40 nm in total, as much as four steady cycles would have deposited. The delay is not a period without growth: after four cycles the film is already 0.164 nm thick, although the line is then at zero. Subtracting the line from Eq.~(\ref{eq:thickness}) gives
\begin{equation}
h_N-g(N-D)=gD\,r^N ,
\label{eq:excess}
\end{equation}
which is positive, so the film lies above its asymptote at every finite $N$. The difference falls below 0.01 nm when $0.8^N<0.01/0.40=1/40$, that is, when $N>\ln 40/\ln 1.25\approx16.5$. This first happens at cycle 17.

\subsection*{(b) Limits, another reading, and continuous time}

Define the relative initial deficit $a=1-g_1/g$, here $0.8$. Then $D=a/(1-r)$. The equality of $a$ and $r$ in this example is a coincidence of the chosen values; they have different meanings.

If $r\to0$, the second cycle is already steady and $D\to a$, the fraction of one cycle lost at the start. If $r\to1$ with $a>0$ fixed, the deficit hardly heals and $D$ diverges. A surface with $g_1=0$ has $D=1/(1-r)$, which is five cycles for $r=0.8$. If $g_1=g$ there is no delay. If $g_1>g$, the substrate enhances the early growth and $D$ is negative: the line then has a positive thickness at $N=0$.

Here the deficit is multiplied by 0.8 in each cycle, so 20\% of it is lost. If instead 80\% of the deficit were lost in each cycle, then $r=0.2$ and $D=0.8/0.8=1$ cycle.

Treating the cycle number as a continuous variable $x$, with relative deficit $a r^x$, gives a different delay:
\begin{equation}
D_{\rm cont}=\int_0^\infty a\,r^x\,dx
=a\left[\frac{r^x}{\ln r}\right]_0^\infty
=\frac{a}{-\ln r}\approx3.59\ \hbox{cycles}.
\end{equation}
It is smaller because the continuous deficit decays during each cycle, whereas the discrete law holds the deficit at its initial value for the whole cycle. This continuous law therefore does not match the data of the problem: its deficit integrated over the first cycle is $a(1-r)/(-\ln r)\approx0.717$, so that cycle adds 0.028 nm instead of $g_1=0.02$ nm. If the prefactor is chosen to reproduce $g_1$, it becomes $A=a(-\ln r)/(1-r)\approx0.893$, and the integral $A/(-\ln r)=a/(1-r)$ returns four cycles. The value 3.59 comes from reading $g_1$ as an instantaneous rate at $x=0$ rather than as the thickness added by a complete cycle.

The geometric law is not essential to the idea of a delay. For any sequence $g_n$ whose deficits have a convergent sum,
\begin{equation}
h_N=gN-\sum_{n=1}^N(g-g_n)
\quad\Longrightarrow\quad
D=\sum_{n=1}^{\infty}\left(1-\frac{g_n}{g}\right).
\label{eq:general}
\end{equation}
Cycles that grow faster than the steady rate contribute negatively. If the sum does not converge, for instance because the growth per cycle keeps drifting, this delay is not defined.

\subsection*{(c) Extrapolation from early data}

Draw a line through the points $N$ and $N+1$, with $N\ge1$. Its slope is $g_{N+1}$, so it crosses zero at
\begin{equation}
x_N=N-\frac{h_N}{g_{N+1}} .
\end{equation}
From Eqs.~(\ref{eq:growth}) and (\ref{eq:thickness}), $g_{N+1}=g(1-ar^N)$ and $h_N=g[N-D(1-r^N)]$. The common factor $g$ cancels:
\begin{align}
x_N&=\frac{N(1-ar^N)-N+D(1-r^N)}{1-ar^N}
=\frac{D-(D+Na)\,r^N}{1-ar^N},\\
D-x_N&=\frac{D(1-ar^N)-D+(D+Na)\,r^N}{1-ar^N}
=\frac{r^N\,[D(1-a)+Na]}{1-ar^N}.
\label{eq:bias}
\end{align}
For $0<a<1$ and $0<r<1$ every factor on the right is positive, so $x_N<D$. Since $Nr^N\to0$, the intercept tends to $D$ at large $N$. The first two points give $x_1=1-0.020/0.036=0.444$ cycles. Cycles 10 and 11 give 2.97 cycles, and cycles 20 and 21 give 3.80 cycles.

A least-squares line has the same bias. Take first a window whose centre $\bar n$ lies beyond $D$. The fit is linear in the data, so it equals the asymptote plus the line fitted to the excess $gDr^n$ of Eq.~(\ref{eq:excess}). That excess has a positive mean and decreases with $n$, so its fitted line has a negative slope and is positive at $n=D$, to the left of the centre. The asymptote is zero there, so the complete fitted line is positive at $n=D$. Its slope is positive because $h_n$ increases, and it must therefore cross zero at a smaller cycle number. If instead $\bar n\le D$, the line passes through the mean point $(\bar n,\bar h)$ with $\bar h>0$ and has a positive slope, so it crosses zero below $\bar n$ and again below $D$. The fitted values are:

\begin{center}
\begin{tabular}{cc}
Cycles fitted & Delay (cycles)\\
5--15 & 2.64\\
10--30 & 3.62\\
20--40 & 3.94\\
40--60 & 4.00
\end{tabular}
\end{center}

A sufficiently late window makes this bias negligible but lengthens the extrapolation. Suppose that the mean point $(\bar n,\bar h)$ lies on the asymptote, so that $\bar h=g(\bar n-D)$, while the fitted slope is $g(1+\epsilon)$. The intercept becomes $\bar n-(\bar n-D)/(1+\epsilon)$, which differs from $D$ by $(\bar n-D)\,\epsilon/(1+\epsilon)$. A given relative slope error therefore matters more as the window moves away from the origin.

\subsection*{(d) A film of at least 2 nm}

The asymptote reaches 2.0 nm at
\begin{equation}
N=\frac{2.0}{0.10}+4=24 .
\end{equation}
The film itself is slightly thicker, $h_{24}=2.002$ nm. The last cycle added 0.0995 nm, so $h_{23}=1.902$ nm was not enough. The required number is 24 cycles.

Without the delay one would choose $2.0/0.10=20$ cycles. The result would be
\begin{equation}
h_{20}=0.10\,(20-4)\ {\rm nm}+0.40\times0.8^{20}\ {\rm nm}\approx1.605\ {\rm nm},
\end{equation}
about 20\% below the 2.0 nm target. The delay costs nearly the same absolute thickness in every film grown well beyond the transient, so its relative cost is greatest for thin gate films.

\subsection*{(e) Unevenness in a site picture}

The mean growth law does not determine its microscopic cause. One model that produces it starts with every site slow. A slow site grows by $g_1$ in a cycle and is then converted, with probability $1-r$, into a fast site that grows by $g$ in each later cycle. Sites act independently, and lateral spreading is neglected. Because 0.02 and 0.10 nm are only fractions of an oxide layer, a site here is not a single atomic position. It is a small patch that converts as a whole and is large enough for its growth per cycle to be an average over many deposited units. Random deposition within a patch is left out; for patches of only a few units it would add noticeably to the spread found below.

Let $K$ be the number of slow cycles a site would experience in an unlimited deposition. A site is still slow in cycle $k$ if it escaped conversion $k-1$ times, so
\begin{equation}
P(K\ge k)=r^{k-1}.
\end{equation}
The mean growth in cycle $n$ is $g-(g-g_1)P(K\ge n)$, which is Eq.~(\ref{eq:growth}). After $N$ cycles the local thickness is
\begin{equation}
H_N=gN-(g-g_1)\min(K,N).
\label{eq:local}
\end{equation}

For large $N$ the minimum becomes $K$, and the spread of $H_N$ follows from the variance of $K$. The mean is
\begin{equation}
\langle K\rangle=\sum_{k\ge1}P(K\ge k)=\frac1{1-r}.
\end{equation}
For the second moment, use $K(K-1)=2\sum_{k=1}^{K}(k-1)$. Averaging this identity gives
\begin{equation}
\langle K(K-1)\rangle=2\sum_{k\ge1}(k-1)r^{k-1}=2\sum_{m\ge1}m\,r^m=\frac{2r}{(1-r)^2}.
\end{equation}
The last sum, $T=\sum_{m\ge1} m r^m$, follows from $T-rT=\sum_{m\ge1}r^m=r/(1-r)$. Hence
\begin{align}
{\rm Var}(K)&=\langle K(K-1)\rangle+\langle K\rangle-\langle K\rangle^2\\
&=\frac{2r+(1-r)-1}{(1-r)^2}=\frac{r}{(1-r)^2},
\end{align}
and the long-run standard deviation of the local thickness is
\begin{equation}
\sigma_\infty=(g-g_1)\,\frac{\sqrt r}{1-r}
=0.08\times\frac{\sqrt{0.8}}{0.2}\ {\rm nm}\approx0.36\ {\rm nm}.
\end{equation}
At 24 cycles the distribution gives 0.35 nm. It is slightly narrower because no site can yet have had more than 24 slow cycles.

The thin tail follows from Eq.~(\ref{eq:local}). A site is thinner than 1.0 nm at 24 cycles if $2.4-0.08K<1.0$, or $K>17.5$. Since $K$ is an integer, the area fraction is
\begin{equation}
P(K\ge18)=0.8^{17}\approx2.25\% .
\end{equation}
A fraction $0.8^{24}\approx0.47\%$ is still slow after cycle 24. In this model the correct mean thickness hides areas less than half as thick as intended. Because tunnelling current rises steeply as a barrier thins, such areas can carry a disproportionate share of the leakage. Growth from fast sites over their slow neighbours would fill part of this tail, so the percentages belong to the model without spreading.

\subsection*{(f) Comparison with a real gate stack}

The steady growth used here lies in the regime of water-based deposition of HfO$_2$, for which 0.1 nm per cycle is a rough typical value. Hydrogen-terminated silicon offers few hydroxyl groups to the metal precursor and is a known case of slow nucleation. The values of $g_1$ and $r$ are chosen, not measured; real values depend on the precursor, the temperature and the surface preparation. Real nucleation can also proceed by islands, whose growing surface area may raise the growth per cycle above its final value before they merge. The geometric law then fails, and the result of part (c) can fail with it: a line drawn through the steep stretch may overestimate the delay. For example, adding $0.03\exp[-((n-12)/4)^2]$ nm to $g_n$ lowers the delay to 1.87 cycles, while a fit to cycles 5--15 gives 3.3. By Eq.~(\ref{eq:general}), each 0.10 nm of thickness deposited in excess of the steady rate lowers the delay by one cycle.

The apparent delay also depends on how the thickness is measured. If an interfacial oxide of constant thickness $t$ is counted as deposited film, the line becomes $g(N-D)+t$ and its zero moves to
\begin{equation}
D_{\rm app}=D-\frac{t}{g}=4-\frac{0.3}{0.10}=1\ \hbox{cycle}
\end{equation}
for a rough value $t=0.3$ nm. Three quarters of the delay is hidden, although the HfO$_2$ growth is unchanged. This counts the oxide one-to-one as film. An optical fit that assigns the HfO$_2$ index to the whole layer weights it differently: at 633 nm and $70^\circ$ incidence, with indices near 2.0 for HfO$_2$ and 1.46 for SiO$_2$, 0.3 nm of SiO$_2$ reads as about 0.25 nm and the apparent delay is about 1.5 cycles. A measurement that counts hafnium atoms avoids this offset. If the oxide thickens during the fitted cycles, the slope changes as well and this simple correction is insufficient.

A modest change of deposition temperature may alter the steady growth. Lower it by 5\%, to 0.095 nm per cycle, with $g_1$ and $r$ held fixed. Then
\begin{equation}
D=\frac{0.095-0.020}{0.095\times0.2}\approx3.95\ \hbox{cycles}.
\end{equation}
The delay hardly moves, but the thickness does: at 24 cycles the asymptote falls from 2.00 nm to $0.095\,(24-3.947)\approx1.91$ nm. An unchanged delay thus does not guarantee an unchanged thickness. This comparison holds $r$ fixed; raising $r$ by 5\%, to 0.84, moves the delay to $0.08/(0.10\times0.16)=5$ cycles and lowers the thickness at 24 cycles by 0.094 nm, about as much as the 5\% drop in steady growth.

\section*{Values computed for the example and the checks}
\begin{verbatim}
First growth per cycle: 0.02 nm
Steady growth per cycle: 0.10 nm
Initial deficit: 0.08 nm
Deficit ratio per cycle: 0.8
Total thickness lost: 0.40 nm
Delay from formula: 4.000 cycles
Delay from line fit, cycles 200-400: 4.000 cycles
Delay if ratio were 0.2: 1.000 cycles
Delay with continuous cycle number: 3.585 cycles
Cycle | growth (nm) | thickness (nm) | asymptote (nm)
    1 | 0.02000 | 0.02000 | -0.30000
    2 | 0.03600 | 0.05600 | -0.20000
    3 | 0.04880 | 0.10480 | -0.10000
    4 | 0.05904 | 0.16384 | 0.00000
    5 | 0.06723 | 0.23107 | 0.10000
   10 | 0.08926 | 0.64295 | 0.60000
   20 | 0.09885 | 1.60461 | 1.60000
   24 | 0.09953 | 2.00189 | 2.00000
Fitted delay, cycles 5-15: 2.640 cycles
Fitted delay, cycles 10-30: 3.618 cycles
Fitted delay, cycles 20-40: 3.941 cycles
Fitted delay, cycles 40-60: 3.999 cycles
Intercept of line through cycles 1 and 2: 0.444 cycles
Intercept of line through cycles 10 and 11: 2.966 cycles
Intercept of line through cycles 20 and 21: 3.805 cycles
First cycle within 0.01 nm of asymptote: 17
Target thickness: 2.0 nm
Cycles needed for target: 24
Cycles if delay is ignored: 20
Thickness after those 20 cycles: 1.605 nm
Interfacial oxide counted as film (rough): 0.3 nm
Apparent delay with that oxide: 1.000 cycles
Steady growth lowered by 5%: 0.095 nm per cycle
Delay with lowered steady growth: 3.947 cycles
Site picture, mean thickness at 24 cycles: 2.002 nm
Site picture, standard deviation at 24 cycles: 0.348 nm
Site picture, long-run standard deviation: 0.358 nm
Site picture, area thinner than 1.0 nm: 2.25 %
Site picture, slow sites left: 0.47 %
\end{verbatim}
